Question: Mobility edge of the generalised Aubry–André chain from self-duality

I have a chain with hopping t and the quasiperiodic potential V_n = 2λ cos θ_n / (1 − α cos θ_n). I am told that a generalised self-duality gives the mobility edge αE = 2 sgn(λ)(|t| − |λ|). How is the duality constructed, and why does the self-dual energy separate extended from localised states? What does it give for α = 0.5 and λ = 0.8 t?

Answer:

Premises and conventions

The eigenvalue equation on the infinite chain is

t(u_{n+1} + u_{n−1}) + V_n u_n = E u_n,  θ_n = 2πbn + φ,  (1)

with b irrational, t, λ, α real and non-zero, and |α| < 1. Let γ(E) be the Lyapunov exponent, the mean growth rate per site of the transfer matrices. The mobility edge is the energy that separates spectral energies with γ = 0 from those with γ > 0. Duality will locate a candidate; γ will prove that it is the edge.

1. The duality

Define (Ku)_n = u_{n+1} + u_{n−1} and (Cu)_n = 2 cos θ_n u_n. Multiply (1) by 1 − α cos θ_n, which never vanishes, and collect terms:

[tK + gC − (αt/2)CK − E] u = 0,  g = λ + αE/2.  (2)

Let u be a non-zero, exponentially decaying solution, and set û_m = Σ_n exp(imθ_n) u_n. Multiplying u_n by 2 cos θ_n turns û_m into û_{m+1} + û_{m−1}. Shifting n by ±1 and adding multiplies û_m by 2 cos(2πbm); call this multiplication C₀. Thus

[gK + tC₀ − (αt/2)KC₀ − E] û = 0.

The product now stands in the reverse order. To restore it, put X = K − 2/α and Y = g − (αt/2)C₀. Expanding XY and using (2/α)g − E = 2λ/α gives

XY û = −(2λ/α) û.

Apply Y from the left. The sequence w = Yû obeys YX w = −(2λ/α) w, which written out is

[gK + tC₀ − (αt/2)C₀K − E] w = 0.  (3)

Since λ ≠ 0, w cannot vanish. Equation (3) is (2) with t and g exchanged, αt and E held fixed, and phase zero. Moreover, w_m is a non-zero continuous periodic function sampled at 2πbm, times the phase factor exp(imφ), so it does not decay. A localised solution is therefore mapped to an extended one.

The substitution u_n → (−1)^n u_n reverses the sign of t in (1), so the sign of t is immaterial. The self-dual condition is |g| = |t|, or

|αE + 2λ| = 2|t|.  (4)

2. The Lyapunov exponent at complex phase

The transfer matrix, with rows separated by a semicolon, is

T(θ) = [(E − V(θ))/t, −1; 1, 0].

Set M(θ) = (1 − α cos θ) T(θ) and P = (αE + 2λ)/t. Then

M(θ) = [E/t − P cos θ, −1 + α cos θ; 1 − α cos θ, 0].

Replace θ by θ + iε and call the Lyapunov exponents L_T(ε) and L_M(ε), so that γ = L_T(0). They differ by the phase average of ln|1 − α cos(θ + iε)|. To find it, factorise

1 − α cos θ = (D/2)(1 − r e^{iθ})(1 − r e^{−iθ}),
D = 1 + √(1 − α²),  r = α/D.

The average of ln|1 − z e^{iθ}| is 0 for |z| < 1 and ln|z| for |z| > 1. Hence, with ε₀ = ln(1/|r|),

L_M(ε) − L_T(ε) = ln(D/2) for 0 ≤ ε < ε₀,
L_M(ε) − L_T(ε) = ε + ln(|α|/2) for ε > ε₀.  (5)

For ε → ∞, cos(θ + iε) approaches e^{ε−iθ}/2, so 2e^{−ε+iθ} M(θ + iε) tends to the constant matrix

[−P, α; −α, 0].

Its eigenvalues solve x² + Px + α² = 0. Let μ be the larger modulus:

μ = [|P| + √(P² − 4α²)]/2 if |P| ≥ 2|α|, and μ = |α| otherwise.  (6)

The limit matrix is invertible. The Bourgain–Jitomirskaya continuity theorem for analytic cocycles at fixed irrational b then gives L_M(ε) = ε + ln(μ/2) + o(1).

3. Returning to the real phase

Three facts fix L_M(ε) for all ε ≥ 0.

(a) L_M is convex in ε, because M is analytic and the logarithm of the norm of its products is subharmonic. It is even, because E is real.

(b) Avila's quantisation theorem says that L_T is piecewise linear with integer slopes wherever T(θ + iε) is an analytic matrix of determinant 1. This holds on each side of ε₀. By (5), L_M has integer slopes there too.

(c) The slope at large ε is 1, by the asymptotic result above.

By (a) the slopes for ε > 0 are non-negative and non-decreasing, so they can take the values 0 and 1 and no others. Therefore

L_M(ε) = max{L_M(0), ε + ln(μ/2)},  ε ≥ 0.  (7)

Now let E lie in the spectrum. If γ > 0, then L_T cannot be linear in a neighbourhood of ε = 0: by Avila's theorem linearity would make the cocycle uniformly hyperbolic, and by Johnson's theorem E would then lie outside the spectrum. As L_T is even, its slope just above ε = 0 must be 1, so (7) gives L_M(0) = ln(μ/2) and γ = ln(μ/D). If instead γ = 0, then L_M(0) = ln(D/2), and (7) at ε = 0 requires ln(μ/D) ≤ 0. Both cases are contained in

γ(E) = max{0, ln(μ/D)}.  (8)

4. The mobility edge

Write G = |αE + 2λ| = |P||t|. For G ≥ 2|α||t|, equations (6) and (8) give

γ(E) = max{0, ln( [G + √(G² − 4α²t²)] / [2|t|(1 + √(1 − α²))] )}.  (9)

The numerator increases with G and equals the denominator at G = 2|t|. For G < 2|α||t|, μ = |α| < 1 ≤ D, so γ = 0. Thus γ > 0 exactly when G > 2|t|, and the threshold is the self-dual condition (4).

The two sides have these spectral types:

- G > 2|t|: for fixed φ and almost every b, the Bourgain–Goldstein theorem gives pure point spectrum with exponentially decaying eigenfunctions.
- G < 2|t|: μ < D, so by (5) and (7) L_T(ε) = 0 in a strip around ε = 0. Avila's theorem for such subcritical energies gives absolutely continuous spectrum, hence extended states.

Condition (4) has two branches, αE + 2λ = ±2|t|. To select one, let s = sgn(λ) and use

αV_n + 2λ = 2λ/(1 − α cos θ_n).

The operator K has norm 2, so every spectral energy satisfies

s(αE + 2λ) ≥ 2|λ|/(1 + |α|) − 2|α||t| > −2|t|.

The branch s(αE + 2λ) = −2|t| is excluded. The other one gives

αE = 2 sgn(λ)(|t| − |λ|).  (10)

Spectral energies with sgn(λ) αE > 2(|t| − |λ|) are localised; those with the opposite inequality are extended.

5. Your chain: α = 0.5, λ = 0.8 t, with t > 0

Equation (10) gives

E_c = 2(t − λ)/α = 0.800 t.

There is spectrum on both sides. A state on a single site has mean energy V_n, and the values of θ_n modulo 2π are dense. The top of the spectrum therefore lies at or above 2λ/(1 − α) = 3.20 t, and the bottom at or below −2λ/(1 + α) = −1.07 t. Since α and λ are positive, the states below E_c are extended and those above it are localised.

At E = 3.20 t the logarithm in (9) is 0.514. It increases with E here, so at the top of the spectrum γ is at least this large, and the localisation length 1/γ is at most 1.95 lattice spacings. The mobility edge of this chain is E_c = 0.800 t.